**Optical sum rule and Chern bound for a two-dimensional insulator**

The program tests W_aa = ∫dω σ_aa/ω = π∫d²k/(2π)² g_aa, where σ_aa is the absorptive sheet conductivity in units of e²/ħ and g is the quantum metric of the filled bands. It also tests the bounds W_xx + W_yy ≥ |C|/2 and √(W_xx W_yy) ≥ |C|/4, where C is the Chern number. For a Haldane model it asserts that a binned frequency integral, a transition sum and projector differences agree, and it compares the absorption formula with direct time propagation under weak pulses. The output gives W_xx = 0.3025 for C = 1, against a bound of 0.25, and circular weights that differ by C/2. Stretching the lattice fourfold lowers W_xx to 0.0756, so a single direction has no such bound without rotation symmetry. A flux lattice with two filled bands obeys the bound, and filled Landau levels reach it within the asserted tolerance. The last lines size thermal occupation and a finite frequency window for the example. They also give the binned peak of σ_xx times the vacuum impedance, which sets only the order of magnitude of the relative reflection correction there.

## Numerical verification

```python
"""Optical sum rule and topological bound for a two-dimensional insulator.

Result under test (conductivity in e^2/hbar, energies in eV, lengths in angstrom):
  W_aa = integral over omega > 0 of sigma_aa(omega)/omega
       = pi * integral d^2k/(2 pi)^2 g_aa(k)
  W_xx + W_yy >= |C|/2 and sqrt(W_xx W_yy) >= |C|/4
g is the quantum metric of the filled bands, C their Chern number and sigma_aa
the absorptive conductivity. W_xx >= |C|/4 alone needs rotation symmetry.
Time is measured in hbar/eV; field impulses and vector potentials in 1/angstrom.
"""
import numpy as np
from scipy import constants as const

LATTICE = 5.0       # honeycomb lattice constant, angstrom
HOP = 1.0           # nearest-neighbour hopping, eV
HOP2 = 0.1          # second-neighbour hopping, eV
STAGGER = 0.2       # staggered site energy, eV
PHASE = np.pi / 2   # phase of the second-neighbour hopping
X_POL = np.array([1.0, 0.0])
Y_POL = np.array([0.0, 1.0])


def circular(sense):
    return np.array([1.0, 1j * sense]) / np.sqrt(2)


def haldane(stagger, phase, stretch=1.0):
    """Return hoppings (i, j, displacement, amplitude), lattice rows, size."""
    bond = LATTICE / np.sqrt(3)
    root = np.sqrt(3) / 2
    near = bond * np.array([[0, 1], [root, -0.5], [-root, -0.5]])
    second = near[[1, 2, 0]] - near[[2, 0, 1]]
    scale = np.array([1.0, stretch])
    hops = [(0, 1, d * scale, HOP) for d in near]
    hops += [(0, 0, d * scale, HOP2 * np.exp(1j * phase)) for d in second]
    hops += [(1, 1, d * scale, HOP2 * np.exp(-1j * phase)) for d in second]
    hops += [(0, 0, np.zeros(2), stagger / 2), (1, 1, np.zeros(2), -stagger / 2)]
    return hops, np.array([second[0], -second[1]]) * scale, 2


def flux_lattice(q):
    """Square lattice, unit spacing and hopping, flux 1/q per plaquette."""
    hops = []
    for site in range(q):
        hops.append((site, (site + 1) % q, X_POL, -1.0))
        hops.append((site, site, Y_POL, -np.exp(2j * np.pi * site / q)))
    return hops, np.array([[q, 0.0], [0.0, 1.0]]), q


def bloch(model, k):
    """Bloch Hamiltonian and its k gradient; conjugate hoppings are added."""
    hops, _, size = model
    ham = np.zeros((len(k), size, size), complex)
    grad = np.zeros((2, len(k), size, size), complex)
    for i, j, d, amplitude in hops:
        term = amplitude * np.exp(1j * (k @ d))
        ham[:, i, j] += term
        ham[:, j, i] += term.conj()
        for a in range(2):
            grad[a, :, i, j] += 1j * d[a] * term
            grad[a, :, j, i] += (1j * d[a] * term).conj()
    return ham, grad


def cell_area(model):
    return abs(np.linalg.det(model[1]))


def mesh(model, n, closed=False):
    steps = np.arange(n + 1 if closed else n) / n
    f1, f2 = np.meshgrid(steps, steps, indexing="ij")
    reciprocal = 2 * np.pi * np.linalg.inv(model[1]).T
    return np.stack([f1.ravel(), f2.ravel()], axis=1) @ reciprocal


def transitions(model, n, filled, pol):
    """Energies and strengths: sigma(omega) = sum strength*delta(omega-energy)."""
    k = mesh(model, n)
    ham, grad = bloch(model, k)
    energy, vec = np.linalg.eigh(ham)
    assert energy[:, filled].min() > energy[:, filled - 1].max()
    velocity = pol[0] * grad[0] + pol[1] * grad[1]
    empty_bra = vec[:, :, filled:].conj().swapaxes(1, 2)
    element = empty_bra @ velocity @ vec[:, :, :filled]
    omega = energy[:, filled:, None] - energy[:, None, :filled]
    strength = np.pi * abs(element)**2 / omega / (cell_area(model) * len(k))
    return omega.ravel(), strength.ravel()


def optical_weight(model, n, filled, pol):
    omega, strength = transitions(model, n, filled, pol)
    return np.sum(strength / omega)


def chern_number(model, n, filled):
    """Sum of Berry fluxes through mesh plaquettes, from state overlaps."""
    vec = np.linalg.eigh(bloch(model, mesh(model, n, True))[0])[1]
    u = vec[:, :, :filled].reshape(n + 1, n + 1, model[2], filled)
    corners = [u[:-1, :-1], u[1:, :-1], u[1:, 1:], u[:-1, 1:]]
    loop = 1.0
    for c in range(4):
        bra = corners[c].conj().swapaxes(-1, -2)
        loop = loop * np.linalg.det(bra @ corners[(c + 1) % 4])
    value = -np.angle(loop).sum() / (2 * np.pi)
    assert abs(value - round(value)) < 1e-8
    return int(round(value))


def geometry(model, n, filled, step=2e-5):
    """Metric components and Berry curvature from projector differences."""
    k = mesh(model, n)

    def projector(points):
        u = np.linalg.eigh(bloch(model, points)[0])[1][:, :, :filled]
        return u @ u.conj().swapaxes(1, 2)

    p = projector(k)
    dp = [(projector(k + step * e) - projector(k - step * e)) / (2 * step)
          for e in (X_POL, Y_POL)]

    def tensor(a, b):
        return np.trace(p @ dp[a] @ dp[b], axis1=1, axis2=2)

    qxy = tensor(0, 1)
    return tensor(0, 0).real, tensor(1, 1).real, qxy.real, -2 * qxy.imag


def pulse_absorption(model, n, sense):
    """Absorbed energy per area: time propagation, and the spectral formula.

    sense = 0 is linear x polarization, +1 and -1 are the circular ones.
    The two-band Hamiltonian is traceless, so its exponential is elementary.
    """
    amplitude, centre, width, dt = 3e-4, 2.0, 4.0, 0.04
    k = mesh(model, n)
    energy, vec = np.linalg.eigh(bloch(model, k)[0])
    psi = vec[:, :, 0].copy()
    count = int(round(11 * width / dt))
    for m in range(count):
        t = (m + 0.5 - count / 2) * dt
        envelope = amplitude * np.exp(-t**2 / (2 * width**2))
        potential = envelope * np.array([np.cos(centre * t),
                                         sense * np.sin(centre * t)])
        ham = bloch(model, k + potential)[0]
        size = np.sqrt(abs(ham[:, 0, 0])**2 + abs(ham[:, 0, 1])**2)[:, None]
        turned = (ham @ psi[:, :, None])[:, :, 0]
        psi = np.cos(size * dt) * psi - 1j * np.sin(size * dt) / size * turned
    excited = abs(np.sum(vec[:, :, 1].conj() * psi, axis=1))**2
    propagated = np.mean((energy[:, 1] - energy[:, 0]) * excited) / cell_area(model)
    pol = X_POL if sense == 0 else circular(sense)
    omega, strength = transitions(model, n, 1, pol)
    field2 = omega**2 * amplitude**2 * np.pi * width**2 / 2
    field2 = field2 * np.exp(-(omega - centre)**2 * width**2)
    if sense != 0:
        field2 = 2 * field2
    return propagated, np.sum(strength * field2) / np.pi


def landau_weights(levels, field=0.8):
    """Weights of filled Landau levels from a grid Hamiltonian (mass 1)."""
    x = np.linspace(-12, 12, 121)
    h = x[1] - x[0]
    index = np.arange(len(x))
    diff = index[:, None] - index[None, :]
    safe = np.where(diff == 0, 1, diff)
    sign = np.where(diff % 2 == 0, 1.0, -1.0)
    kinetic = np.where(diff == 0, np.pi**2 / 6, sign / safe**2) / h**2
    vx = -1j * np.where(diff == 0, 0.0, sign / safe) / h
    vy = np.diag(field * x)
    energy, vec = np.linalg.eigh(kinetic + np.diag((field * x)**2 / 2))
    omega = energy[levels:, None] - energy[None, :levels]
    result = []
    for pol in (X_POL, Y_POL, circular(1), circular(-1)):
        element = vec[:, levels:].T @ (pol[0] * vx + pol[1] * vy) @ vec[:, :levels]
        result.append(np.pi * field / (2 * np.pi) * np.sum(abs(element)**2 / omega**2))
    return result


# Main example: frequency integral against the metric of the filled band.
main = haldane(STAGGER, PHASE)
area = cell_area(main)
chern = chern_number(main, 60, 1)
assert abs(chern) == 1
omega, strength = transitions(main, 300, 1, X_POL)
edges = np.linspace(omega.min(), omega.max(), 151)
bin_width = edges[1] - edges[0]
middle = (edges[1:] + edges[:-1]) / 2
sigma = np.histogram(omega, bins=edges, weights=strength)[0] / bin_width
w_spectrum = np.sum(sigma / middle) * bin_width
gxx, gyy, gxy, curvature = geometry(main, 120, 1)
w_metric = np.pi * gxx.mean() / area
w_metric_y = np.pi * gyy.mean() / area
assert abs(w_spectrum / w_metric - 1) < 2e-3   # finite frequency bins
w_x = optical_weight(main, 120, 1, X_POL)
w_y = optical_weight(main, 120, 1, Y_POL)
mesh_shift = abs(w_x - optical_weight(main, 60, 1, X_POL))
assert abs(w_x - w_metric) < 1e-6 and abs(w_y - w_metric_y) < 1e-6
assert abs(w_x - w_y) < 1e-6 and mesh_shift < 1e-5
assert w_x >= abs(chern) / 4
assert np.all(gxx + gyy >= abs(curvature) - 1e-4)
assert np.allclose(4 * (gxx * gyy - gxy**2), curvature**2, rtol=1e-4, atol=1e-3)

# Circular weights: positive, and their difference measures the Chern number.
w_plus = optical_weight(main, 120, 1, circular(1))
w_minus = optical_weight(main, 120, 1, circular(-1))
assert min(w_plus, w_minus) >= 0
assert abs(w_plus - w_minus - chern / 2) < 1e-6

# Absorption formula against direct time propagation.
pulse_results = [pulse_absorption(main, 24, s) for s in (0, 1, -1)]
pulse_error = max(abs(a / b - 1) for a, b in pulse_results)
assert pulse_error < 3e-3   # finite time step and pulse strength

# Electrons excited by a sudden impulse, from overlaps of displaced states.
impulse = 1e-4
k_points = mesh(main, 120)
before = np.linalg.eigh(bloch(main, k_points)[0])[1][:, :, 0]
after = np.linalg.eigh(bloch(main, k_points + impulse * X_POL)[0])[1][:, :, 1]
excited_density = np.mean(abs(np.sum(after.conj() * before, axis=1))**2) / area
kick_ratio = excited_density / (impulse**2 * w_x / np.pi)
assert abs(kick_ratio - 1) < 1e-3

# A single direction has no bound when the lattice is stretched along y.
stretch = 4.0
long_model = haldane(STAGGER, PHASE, stretch)
long_chern = chern_number(long_model, 60, 1)
long_x = optical_weight(long_model, 120, 1, X_POL)
long_y = optical_weight(long_model, 120, 1, Y_POL)
assert long_chern == chern and long_x < abs(chern) / 4
assert long_x + long_y >= abs(chern) / 2
assert np.sqrt(long_x * long_y) >= abs(chern) / 4

# Trivial phase, and a scan over other parameters.
trivial_stagger = 1.0
trivial = haldane(trivial_stagger, PHASE)
trivial_chern = chern_number(trivial, 60, 1)
trivial_w = optical_weight(trivial, 120, 1, X_POL)
assert trivial_chern == 0 and trivial_w > 0
scan_ratios = []
for stagger in (0.0, 0.15, 0.25, 0.8):
    for phase in (np.pi / 2, np.pi / 3, -np.pi / 4):
        trial = haldane(stagger, phase)
        number = chern_number(trial, 60, 1)
        if number != 0:
            total = sum(optical_weight(trial, 90, 1, p) for p in (X_POL, Y_POL))
            scan_ratios.append(2 * total / abs(number))
assert len(scan_ratios) > 0 and min(scan_ratios) >= 1

# Several filled bands: the flux lattice with two of five bands filled.
flux = flux_lattice(5)
flux_chern = chern_number(flux, 80, 2)
flux_x = optical_weight(flux, 80, 2, X_POL)
flux_y = optical_weight(flux, 80, 2, Y_POL)
fxx, fyy, fxy, fcurv = geometry(flux, 80, 2)
assert abs(flux_chern) == 2
assert abs(flux_x - flux_y) < 1e-5
assert abs(flux_x - np.pi * fxx.mean() / cell_area(flux)) < 1e-6
root_det = np.sqrt(np.maximum(fxx * fyy - fxy**2, 0))
assert np.all(fxx + fyy >= 2 * root_det - 1e-6)
assert np.all(2 * root_det >= abs(fcurv) - 1e-5)
assert flux_x >= abs(flux_chern) / 4

# Landau levels reach the bound and absorb only one circular polarization.
landau = {}
for levels in (1, 2, 3):
    landau[levels] = landau_weights(levels)
    assert abs(landau[levels][0] - levels / 4) < 1e-6
    assert abs(landau[levels][1] - levels / 4) < 1e-6
    assert min(landau[levels][2:]) < 1e-8

# Sizes of neglected effects; the two bands lie at +omega/2 and -omega/2.
assert np.max(abs(np.trace(bloch(main, k_points)[0], axis1=1, axis2=2))) < 1e-12
temperature = 300.0
thermal = const.k * temperature / const.e
w_fine = np.sum(strength / omega)
blocked = 1 - np.tanh(omega / (4 * thermal))
thermal_loss = np.sum(strength / omega * blocked) / w_fine
carriers = np.mean(1 / (1 + np.exp(omega / (2 * thermal))))
window = 3.0
inside = np.sum((strength / omega)[omega < window])
sheet = 4 * np.pi * const.fine_structure
siemens = const.e**2 / const.hbar
peak = np.argmax(gxx + gyy)

print(f"lattice constant: {LATTICE:.1f} angstrom")
print(f"nearest hopping: {HOP:.1f} eV")
print(f"second hopping: {HOP2:.1f} eV, phase {PHASE / np.pi:.2f} pi")
print(f"staggered energy: {STAGGER:.1f} eV")
print(f"cell area: {area:.3f} angstrom^2")
print(f"optical gap: {omega.min():.4f} eV")
print(f"top of spectrum: {omega.max():.4f} eV")
print(f"Chern number C: {chern}")
print(f"W_xx from binned spectrum: {w_spectrum:.5f} e^2/hbar")
print(f"W_xx from transition sum: {w_x:.5f} e^2/hbar")
print(f"W_xx from metric: {w_metric:.5f} e^2/hbar")
print(f"W_yy from metric: {w_metric_y:.5f} e^2/hbar")
print(f"mesh shift of W_xx, 60 to 120: {mesh_shift:.1e} e^2/hbar")
print(f"bound |C|/4: {abs(chern) / 4:.5f} e^2/hbar")
print(f"W_xx over bound: {4 * w_x / abs(chern):.4f}")
print(f"W_xx converted: {w_x * siemens:.4e} S")
print(f"bound converted: {abs(chern) / 4 * siemens:.4e} S")
print(f"circular weight W_plus: {w_plus:.5f} e^2/hbar")
print(f"circular weight W_minus: {w_minus:.5f} e^2/hbar")
print(f"W_plus - W_minus: {w_plus - w_minus:.5f} e^2/hbar")
print(f"largest tr g: {(gxx + gyy)[peak]:.3f} angstrom^2")
print(f"|curvature| at that k: {abs(curvature[peak]):.3f} angstrom^2")
print(f"spread per cell: {area * (w_x + w_y) / np.pi:.4f} angstrom^2")
print(f"spread bound: {area * abs(chern) / (2 * np.pi):.4f} angstrom^2")
print(f"pulse test, largest relative error: {pulse_error:.1e}")
print(f"impulse test, excited density ratio: {kick_ratio:.6f}")
print(f"stretch factor along y: {stretch:.1f}")
print(f"stretched W_xx: {long_x:.5f} e^2/hbar")
print(f"stretched W_yy: {long_y:.5f} e^2/hbar")
print(f"stretched root of product: {np.sqrt(long_x * long_y):.5f} e^2/hbar")
print(f"trivial phase staggered energy: {trivial_stagger:.1f} eV")
print(f"trivial phase: C = {trivial_chern}, W_xx = {trivial_w:.5f} e^2/hbar")
print(f"scan: {len(scan_ratios)} Chern phases, least ratio {min(scan_ratios):.4f}")
print(f"flux lattice, 2 of 5 bands filled: C = {flux_chern}")
print(f"flux lattice W_xx: {flux_x:.5f} e^2/hbar")
print(f"flux lattice bound: {abs(flux_chern) / 4:.5f} e^2/hbar")
for levels, values in landau.items():
    print(f"Landau levels filled {levels}: W_xx = {values[0]:.6f} e^2/hbar")
print(f"temperature: {temperature:.0f} K")
print(f"relative thermal loss of W_xx: {thermal_loss:.1e}")
print(f"thermal electrons per cell: {carriers:.1e}")
print(f"W_xx below {window:.1f} eV: {inside:.5f} e^2/hbar")
print(f"fraction of W_xx above {window:.1f} eV: {1 - inside / w_fine:.4f}")
print(f"largest binned sigma_xx: {sigma.max():.3f} e^2/hbar")
print(f"frequency bin width: {bin_width:.4f} eV")
print(f"integral of leading-order absorbance/omega: {100 * sheet * w_x:.3f} percent")
print(f"its bound: {100 * sheet * abs(chern) / 4:.3f} percent")
print(f"sigma_xx times vacuum impedance at binned peak: {sheet * sigma.max():.3f}")
print("every check passed")
```

It prints:

```
lattice constant: 5.0 angstrom
nearest hopping: 1.0 eV
second hopping: 0.1 eV, phase 0.50 pi
staggered energy: 0.2 eV
cell area: 21.651 angstrom^2
optical gap: 0.6392 eV
top of spectrum: 6.0133 eV
Chern number C: 1
W_xx from binned spectrum: 0.30249 e^2/hbar
W_xx from transition sum: 0.30251 e^2/hbar
W_xx from metric: 0.30251 e^2/hbar
W_yy from metric: 0.30251 e^2/hbar
mesh shift of W_xx, 60 to 120: 1.9e-11 e^2/hbar
bound |C|/4: 0.25000 e^2/hbar
W_xx over bound: 1.2101
W_xx converted: 7.3636e-05 S
bound converted: 6.0853e-05 S
circular weight W_plus: 0.55251 e^2/hbar
circular weight W_minus: 0.05251 e^2/hbar
W_plus - W_minus: 0.50000 e^2/hbar
largest tr g: 91.773 angstrom^2
|curvature| at that k: 91.773 angstrom^2
spread per cell: 4.1696 angstrom^2
spread bound: 3.4458 angstrom^2
pulse test, largest relative error: 5.9e-04
impulse test, excited density ratio: 1.000000
stretch factor along y: 4.0
stretched W_xx: 0.07563 e^2/hbar
stretched W_yy: 1.21005 e^2/hbar
stretched root of product: 0.30251 e^2/hbar
trivial phase staggered energy: 1.0 eV
trivial phase: C = 0, W_xx = 0.16963 e^2/hbar
scan: 9 Chern phases, least ratio 1.1827
flux lattice, 2 of 5 bands filled: C = 2
flux lattice W_xx: 0.64224 e^2/hbar
flux lattice bound: 0.50000 e^2/hbar
Landau levels filled 1: W_xx = 0.250000 e^2/hbar
Landau levels filled 2: W_xx = 0.500000 e^2/hbar
Landau levels filled 3: W_xx = 0.750000 e^2/hbar
temperature: 300 K
relative thermal loss of W_xx: 2.8e-07
thermal electrons per cell: 7.9e-09
W_xx below 3.0 eV: 0.29083 e^2/hbar
fraction of W_xx above 3.0 eV: 0.0386
largest binned sigma_xx: 0.708 e^2/hbar
frequency bin width: 0.0358 eV
integral of leading-order absorbance/omega: 2.774 percent
its bound: 2.293 percent
sigma_xx times vacuum impedance at binned peak: 0.065
every check passed
```
